# How do the s-ordered quasiprobabilities smooth into one another, and what does this say about 6 dB squeezed light?

I know three phase-space descriptions of one field mode: the Glauber–Sudarshan function $P$, the Wigner function $W$ and the Husimi function $Q$. I would like to see them as one family with a parameter $s$, obtained from

$$\chi_s(\xi)=\mathrm{Tr}[\rho D(\xi)]\,e^{s|\xi|^2/2}.$$

How does one prove that lowering $s$ is a Gaussian smoothing, with the right width and prefactor? What does the family look like for a thermal state and for squeezed vacuum? My example is squeezed light from a $\mathrm{LiNbO_3}$ parametric oscillator, with one quadrature variance 6 dB below the vacuum level. How large is its nonclassical depth?

---

## Answer

Multiplying characteristic functions by a Gaussian is the same as convolving the quasiprobabilities with a Gaussian. The smoothing law follows from this.

### 1. Premises and conventions

Take one bosonic mode with $[a,a^\dagger]=1$ and a density operator $\rho$. Write

$$D(\xi)=e^{\xi a^\dagger-\xi^*a},\qquad \xi=u+iv,\qquad \alpha=x+iy,$$

with $d^2\xi=du\,dv$ and $d^2\alpha=dx\,dy$. The quadratures are $X=(a+a^\dagger)/2$ and $Y=(a-a^\dagger)/(2i)$. Then $[X,Y]=i/2$, the vacuum variance of each is $1/4$, and

$$D(\xi)=e^{2i(vX-uY)}.\tag{1}$$

The quasiprobability $W_s$ is the integrable function, or finite measure, that satisfies

$$\chi_s(\xi)=\int d^2\alpha\,W_s(\alpha)\,e^{\xi\alpha^*-\xi^*\alpha}.\tag{2}$$

The exponent equals $2i(vx-uy)$, so (2) is a two-dimensional Fourier transform, which determines $W_s$ uniquely. If $\chi_s$ is integrable, Fourier inversion gives

$$W_s(\alpha)=\frac1{\pi^2}\int d^2\xi\,\chi_s(\xi)\,e^{\alpha\xi^*-\alpha^*\xi}.\tag{3}$$

The prefactor is $1/\pi^2$ because each of the two frequencies carries a factor 2: $(2/2\pi)^2=1/\pi^2$. Setting $\xi=0$ in (2) gives the normalisation $\int d^2\alpha\,W_s=1$.

### 2. Why s = 1, 0, −1 give P, W and Q

The commutator $[\xi a^\dagger,-\xi^*a]=|\xi|^2$ is a number, so the Baker–Campbell–Hausdorff formula gives two factorised forms:

$$D(\xi)=e^{-|\xi|^2/2}e^{\xi a^\dagger}e^{-\xi^*a}=e^{+|\xi|^2/2}e^{-\xi^*a}e^{\xi a^\dagger}.\tag{4}$$

**The case $s=1$.** Let $\rho=\int d^2\beta\,P(\beta)|\beta\rangle\langle\beta|$ with integrable $P$ and coherent states $a|\beta\rangle=\beta|\beta\rangle$. The first form in (4) gives

$$\langle\beta|D(\xi)|\beta\rangle=e^{-|\xi|^2/2}e^{\xi\beta^*-\xi^*\beta}.$$

The factor $e^{+|\xi|^2/2}$ in $\chi_1$ cancels the Gaussian, so

$$\chi_1(\xi)=\int d^2\beta\,P(\beta)\,e^{\xi\beta^*-\xi^*\beta}.$$

Comparison with (2) gives $W_1=P$.

**The case $s=-1$.** By the second form in (4), $e^{-|\xi|^2/2}D(\xi)=e^{-\xi^*a}e^{\xi a^\dagger}$. Take matrix elements between coherent states and insert $\pi^{-1}\int d^2\beta\,|\beta\rangle\langle\beta|=1$ between the two exponentials. Since $e^{-\xi^*a}|\beta\rangle=e^{-\xi^*\beta}|\beta\rangle$ and $\langle\beta|e^{\xi a^\dagger}=e^{\xi\beta^*}\langle\beta|$,

$$e^{-|\xi|^2/2}D(\xi)=\frac1\pi\int d^2\beta\,e^{\xi\beta^*-\xi^*\beta}\,|\beta\rangle\langle\beta|.$$

Both sides are bounded operators and coherent states span a dense set, so this is an operator identity. Its trace with $\rho$ is (2) with

$$W_{-1}(\alpha)=\frac{\langle\alpha|\rho|\alpha\rangle}{\pi}=Q(\alpha)\ge0.$$

**The case $s=0$.** Let $|q\rangle$ be the eigenkets of $X$. From $[X,Y]=i/2$ one has $e^{-2iuY}|q\rangle=|q+u\rangle$, and (1) factorises as $D(\xi)=e^{-iuv}e^{2ivX}e^{-2iuY}$. Hence

$$\chi_0(\xi)=\int dq'\,\langle q'|\rho|q'+u\rangle\,e^{2iv(q'+u/2)}
=\int dq\,\langle q-\tfrac u2|\rho|q+\tfrac u2\rangle\,e^{2ivq},$$

with $q=q'+u/2$. For a kernel regular enough for Fourier inversion, carrying out the $v$ integral in (3) leaves

$$W_0(x,y)=\frac1\pi\int du\,e^{2iyu}\,\langle x-\tfrac u2|\rho|x+\tfrac u2\rangle.$$

This is the Wigner function for quadratures with $[X,Y]=i/2$.

### 3. Lowering s is Gaussian smoothing

Let $s'<s$ and $t=s-s'>0$. The definition of $\chi_s$ gives

$$\chi_{s'}(\xi)=\chi_s(\xi)\,e^{-t|\xi|^2/2}.\tag{5}$$

Suppose $W_s$ is integrable. Then $\chi_s$ is bounded, $\chi_{s'}$ is integrable, and (3) applies to $s'$. Insert (2) for $\chi_s$. The Gaussian makes the double integral absolutely convergent, so the order of integration may be exchanged:

$$W_{s'}(\alpha)=\int d^2\beta\,W_s(\beta)\,G_t(\alpha-\beta),$$

$$G_t(\alpha)=\frac1{\pi^2}\int d^2\xi\,e^{-t|\xi|^2/2}e^{\alpha\xi^*-\alpha^*\xi}.$$

The last exponent is $2i(yu-xv)$, so the integral is a product of two integrals of the form

$$\int_{-\infty}^{\infty}du\,e^{-tu^2/2+2iyu}=\sqrt{\frac{2\pi}{t}}\,e^{-2y^2/t}.\tag{6}$$

Therefore

$$\boxed{W_{s'}(\alpha)=\frac{2}{\pi(s-s')}\int d^2\beta\,\exp\!\left[-\frac{2|\alpha-\beta|^2}{s-s'}\right]W_s(\beta)}\tag{7}$$

The kernel has unit integral and variance $(s-s')/4$ along each axis. The same proof holds when $W_s(\beta)\,d^2\beta$ is replaced by a finite measure. Since the kernel is positive, a probability measure at $s$ gives a probability density at every $s'<s$.

### 4. Thermal state

Let the mean photon number be $\bar n>0$ and set $\lambda=\bar n/(\bar n+1)$. Then $\rho=(1-\lambda)\sum_k\lambda^k|k\rangle\langle k|$. Expanding the normally ordered exponentials with $z=|\xi|^2$ gives

$$\langle k|e^{\xi a^\dagger}e^{-\xi^*a}|k\rangle=\sum_{j=0}^k\binom kj\frac{(-z)^j}{j!}.$$

Now use $\sum_{k\ge j}\binom kj\lambda^k=\lambda^j/(1-\lambda)^{j+1}$. The double sum converges absolutely, because replacing $-z$ by $z$ gives a convergent exponential series. Thus

$$\chi_1(\xi)=\sum_{j=0}^\infty\frac{(-z)^j}{j!}\left(\frac{\lambda}{1-\lambda}\right)^j=e^{-\bar n|\xi|^2},$$

because $\lambda/(1-\lambda)=\bar n$. Going from order 1 to order $s$ multiplies this by $e^{-(1-s)|\xi|^2/2}$:

$$\chi_s(\xi)=e^{-(2\bar n+1-s)|\xi|^2/2}.$$

This is the Gaussian of section 3 with $t=2\bar n+1-s$, so for $s<2\bar n+1$

$$W_s(\alpha)=\frac{2}{\pi(2\bar n+1-s)}\exp\!\left[-\frac{2|\alpha|^2}{2\bar n+1-s}\right].\tag{8}$$

At $s=1$ this is a positive $P$ function of width set by $\bar n$.

### 5. Squeezed vacuum

Let $|r\rangle=S|0\rangle$ with $S=e^{rK}$, $K=(a^2-a^{\dagger2})/2$ and $r\ge0$. The commutators $[a,K]=-a^\dagger$ and $[a^\dagger,K]=-a$ give $[X,K]=-X$ and $[Y,K]=Y$. Since $\frac{d}{dr}S^\dagger XS=S^\dagger[X,K]S$, and likewise for $Y$,

$$S^\dagger XS=e^{-r}X,\qquad S^\dagger YS=e^{r}Y.$$

The variance of $X$ is therefore $e^{-2r}/4$ and that of $Y$ is $e^{2r}/4$. Inserting the transformed quadratures into (1) gives $S^\dagger D(u+iv)S=D(ue^{r}+ive^{-r})$. From (4), $\langle0|D(\xi)|0\rangle=e^{-|\xi|^2/2}$, so

$$\chi_s(\xi)=\exp\!\left[-\tfrac12(e^{2r}-s)u^2-\tfrac12(e^{-2r}-s)v^2\right].\tag{9}$$

For $s<e^{-2r}$ both coefficients are negative. Applying (6) once to $u$ and once to $v$ gives

$$W_s(x,y)=\frac{2}{\pi\sqrt{(e^{-2r}-s)(e^{2r}-s)}}\exp\!\left[-\frac{2x^2}{e^{-2r}-s}-\frac{2y^2}{e^{2r}-s}\right].\tag{10}$$

Along $x$ the variance of this distribution is $(e^{-2r}-s)/4$, and it shrinks to zero as $s$ rises to $e^{-2r}$.

### 6. Nonclassical depth

Define the nonclassical depth $\tau_c$ as the smallest $\tau\ge0$ for which $W_{1-2\tau}$ is a probability measure. By (7) with $s-s'=2\tau$, this corresponds to smoothing $P$ with $(\pi\tau)^{-1}e^{-|\alpha|^2/\tau}$. When $P$ is not an integrable function, (5) still defines the operation on characteristic functions.

For squeezed vacuum there are three cases.

- **$s<e^{-2r}$:** equation (10) is a positive normalised density.
- **$s=e^{-2r}$ with $r>0$:** equation (9) no longer depends on $v$. It is the transform of $\delta(x)$ times a normalised Gaussian in $y$ of variance $(e^{2r}-e^{-2r})/4$, which is a probability measure. For $r=0$ it is the transform of a point mass at the origin.
- **$s>e^{-2r}$:** at $u=0$, $v\ne0$, equation (9) gives $\chi_s=e^{(s-e^{-2r})v^2/2}>1$. A probability measure inserted in (2) would require $|\chi_s|\le1$, so none exists.

The largest admissible order is $s_c=e^{-2r}$, and with $s_c=1-2\tau_c$

$$\boxed{\tau_c=\frac{1-e^{-2r}}{2}}\tag{11}$$

**Meaning as added noise.** Displace the state at random by $\beta$ with density $(\pi m)^{-1}e^{-|\beta|^2/m}$. Because $D^\dagger(\beta)D(\xi)D(\beta)=D(\xi)e^{\xi\beta^*-\xi^*\beta}$, the average multiplies $\chi$ by $e^{-m|\xi|^2}$. The $P$ distribution of the noisy state is thus $W_{1-2m}$ of the original state. The noise adds $\langle|\beta|^2\rangle=m$ photons on average, so $\tau_c$ is the smallest mean number of photons that this isotropic Gaussian noise must add to make $P$ a probability measure. At $m=\tau_c$ the variance of $X$ is $e^{-2r}/4+\tau_c/2=1/4$, the vacuum value.

**Effect of loss.** Let a beam splitter of efficiency $0<\eta\le1$ mix the mode with a vacuum mode $b$, so that $a_{\rm out}=\sqrt\eta\,a+\sqrt{1-\eta}\,b$. In the normally ordered characteristic function the vacuum factor is 1, hence $\chi_1^{\rm out}(\xi)=\chi_1(\sqrt\eta\,\xi)$ and

$$\chi^{\rm out}_{1-2\tau}(\xi)=\chi_1(\sqrt\eta\,\xi)e^{-\tau|\xi|^2}=\chi_{1-2\tau/\eta}(\sqrt\eta\,\xi).$$

Rescaling the argument by $\sqrt\eta$ rescales phase space and preserves positivity. Therefore $\tau_c^{\rm out}=\eta\,\tau_c$.

### 7. Illustration: 6 dB squeezed light

Model one output mode of the $\mathrm{LiNbO_3}$ parametric oscillator as pure squeezed vacuum. The stated level $L$ compares the variance of $X$ with its vacuum value, so

$$V=e^{-2r}=10^{-L/10},\qquad r=\frac{L\ln10}{20}.$$

For $L=$ 6 this gives $V=$ 0.251 and $r=$ 0.691. Equation (10) then gives the following values.

| Order | $4\sigma_x^2=V-s$ | $4\sigma_y^2=1/V-s$ | Peak $W_s(0)$ |
|---|---:|---:|---:|
| $s=0$ (Wigner) | 0.251 | 3.98 | 0.637 |
| $s=-1$ (Husimi) | 1.25 | 4.98 | 0.255 |

Going from the first row to the second adds 1 to both scaled variances, as (7) requires for $s-s'=1$.

The largest order with a probability measure is $s_c=V=$ 0.251, and (11) gives

$$\tau_c=\frac{1-10^{-L/10}}2.$$

The nonclassical depth is **0.374**. Isotropic Gaussian random displacements must add at least 0.374 photons on average before this state has a nonnegative $P$ distribution.

Now send the light through a path with an assumed efficiency $\eta=$ 0.8. The scaled squeezed variance becomes $\eta V+1-\eta=$ 0.401, which is 3.97 dB below vacuum, and the depth falls to $\eta\tau_c=$ 0.300.